# Riccati integration of border-trap admittance and its nearly logarithmic dispersion

A metal-oxide-semiconductor capacitor on an n-type semiconductor, biased into accumulation, has a dense electron layer next to the oxide. If neither the oxide nor its interface trapped charge, the oxide permittivity were constant, series resistance were negligible and the layer followed the signal, the capacitance would not depend on frequency. Traps inside the oxide change this. Electrons reach them by tunnelling, and the time needed grows exponentially with depth, so a slower signal reaches deeper traps. How does the terminal capacitance depend on frequency, and what trap density does its slope imply?

## Model and trap response

The oxide fills \(0<x<t\), with the semiconductor at \(x=0\) and the gate at \(x=t\). The trap density \(N\), per volume and energy, is uniform. Traps exchange electrons with the semiconductor but not with the gate or each other. The capture time is

\[
\tau(x)=\tau_0e^{2\kappa x},\qquad \kappa=\sqrt{2m_{\rm ox}\Phi}/\hbar ,
\]

for a flat barrier \(\Phi\) and oxide mass \(m_{\rm ox}\). Small signals vary as \(e^{j\omega t'}\), where \(t'\) is time. The ac potential \(\phi(x)\) is measured from the semiconductor Fermi level \(E_F\), \(q>0\) is the elementary charge, and \(q|\phi|\ll kT\).

A trap with occupation \(f\), capture rate \(r_c=1/\tau\) and emission rate \(r_e\) obeys

\[
\frac{df}{dt'}=r_c(1-f)-r_ef,\qquad r_e=r_ce^{(E-E_F)/kT}.
\]

The second relation is detailed balance. It gives \(r_ef_0=r_c(1-f_0)\) in equilibrium, hence \(r_c+r_e=r_c/f_0\). The signal lowers the trap energy by \(q\phi\) and may also change \(r_c\), so

\[
\delta r_e=r_e\left(\frac{\delta r_c}{r_c}-\frac{q\phi}{kT}\right),
\]

\[
j\omega\,\delta f=(1-f_0)\delta r_c-f_0\delta r_e-\frac{r_c}{f_0}\delta f
=r_c(1-f_0)\frac{q\phi}{kT}-\frac{r_c}{f_0}\delta f .
\]

The terms in \(\delta r_c\) cancel because \(f_0r_e/r_c=1-f_0\). Multiplying by \(f_0\tau\) gives

\[
\delta f=\frac{f_0(1-f_0)}{1+j\omega\tau f_0}\frac{q\phi}{kT}.
\]

Boltzmann statistics were not used. What is assumed next is that \(\tau\) is constant over the few \(kT\) of trap energy that respond. Since \(|dE|=kT\,df_0/[f_0(1-f_0)]\), the trap charge density is

\[
\rho=-qN\int\delta f\,dE=-q^2NL(j\omega\tau)\phi,
\]

\[
L(z)=\int_0^1\frac{df}{1+zf}=\frac{\ln(1+z)}{z}.
\]

Fast traps have \(L\to1\), slow ones \(L\to0\).

## The Riccati equation

With permittivity \(\epsilon\), Poisson's equation is \(\epsilon\phi''=-\rho=q^2NL\phi\). The semiconductor charge is \(-C_s\phi(0)\), with \(C_s\) real and independent of frequency. Gauss's law at the interface, \(-\epsilon\phi'(0)=-C_s\phi(0)\), fixes the starting value of \(C(x)=\epsilon\phi'/\phi\). Differentiation gives

\[
C'=\frac{\epsilon\phi''}{\phi}-\frac{\epsilon\phi'^2}{\phi^2}
=q^2NL-\frac{C^2}{\epsilon},\qquad C(0)=C_s .
\]

For \(Y=j\omega C\), multiplication by \(j\omega\) yields

\[
\frac{dY}{dx}=q^2N\frac{\ln(1+j\omega\tau)}{\tau}-\frac{Y^2}{j\omega\epsilon},
\qquad Y(0)=j\omega C_s .
\]

Inside the oxide \(Y\) is the ratio of displacement current to potential; the tunnelling current is separate. At the gate there is no exchange current, the gate charge is \(\epsilon\phi'(t)\), and \(Y(t)\) is the terminal admittance. There \(\operatorname{Re}C\) is the measured parallel capacitance and \(-\operatorname{Im}C=G/\omega\), where \(G\) is the conductance.

## Scheme, cost and stability

For real \(y=\omega\tau>0\), evaluate

\[
L(jy)=\frac{\arctan y}{y}-j\frac{\ln(1+y^2)}{2y}
\]

with a `log1p` routine. Taking the logarithm of the rounded modulus \(|1+jy|\) would lose digits at small \(y\).

```
h = t/n
for each frequency:
    S[k] = q²N L(jωτ(kh/2)),  k = 0..2n
    C = C_s
    for i = 0..n-1:
        a = S[2i]   - C²/ε
        b = S[2i+1] - (C + h a/2)²/ε
        c = S[2i+1] - (C + h b/2)²/ε
        d = S[2i+2] - (C + h c)²/ε
        C = C + h(a + 2b + 2c + d)/6
    capacitance = Re C;  G/ω = -Im C
```

For \(M\) frequencies this takes \(M(2n+1)\) evaluations of \(L\) and \(4Mn\) of the right-hand side. Storage is \(O(M)\) if \(S\) is formed as needed.

The differential equation has no pole on the path. If \(\operatorname{Re}C\) reached zero, its derivative there would be \(q^2N\operatorname{Re}L+(\operatorname{Im}C)^2/\epsilon>0\), so it stays positive. Then

\[
\frac{d|C|^2}{dx}=2q^2N\operatorname{Re}(C^*L)-\frac{2|C|^2\operatorname{Re}C}{\epsilon}
\le2q^2N|C|,
\]

because \(|L|\le1\). Thus \(|C|\le C_s+q^2Nx\).

Subtracting the equations for two solutions \(C_1,C_2\) gives \(\Delta'=-(C_1+C_2)\Delta/\epsilon\), and

\[
\Delta(t)=\Delta(0)\exp\left[-\int_0^t\frac{C_1+C_2}{\epsilon}\,dx\right].
\]

Errors therefore shrink towards the gate. Integration in the opposite direction amplifies them. The step must resolve both \(1/(2\kappa)\), over which \(\tau\) changes by a factor \(e\), and \(\epsilon/(2|C|)\), the local relaxation length.

## A moving front

Suppose that all traps down to depth \(X\) follow the signal and none beyond it do. With \(K^2=q^2N/\epsilon\) and \(c=\epsilon K\), the potential in the responding part is proportional to \(\cosh Kx+(C_s/c)\sinh Kx\), which meets the interface condition. Hence

\[
C_r(X)=c\,\frac{C_s+c\tanh KX}{c+C_s\tanh KX}.
\]

Beyond \(X\), \(C'=-C^2/\epsilon\), or \((1/C)'=1/\epsilon\). The gate capacitance \(F\) satisfies

\[
\frac1{F(X)}=\frac1{C_r(X)}+\frac{t-X}{\epsilon}.
\]

Differentiating, with \(C_r'=q^2N-C_r^2/\epsilon\),

\[
F'=F^2\left(\frac{C_r'}{C_r^2}+\frac1\epsilon\right)
=q^2N\left(\frac{F}{C_r}\right)^2 .
\]

The displacement is constant beyond \(X\), so \(F/C_r=\phi(X)/\phi(t)\). Its square appears because the potential driving a trap and the effect of the trap charge at the gate both carry this fraction.

### Where the front lies

The first order in \(N\) fixes the depth. Put \(x_s=\epsilon/C_s\) and \(C=\epsilon/(x+x_s)+\delta\). Linearizing,

\[
\delta'+\frac{2\delta}{x+x_s}=q^2NL
\quad\Rightarrow\quad
[(x+x_s)^2\delta]'=q^2N(x+x_s)^2L,
\]

\[
\delta(t)=\frac{q^2N}{(t+x_s)^2}\int_0^t(x+x_s)^2L\,dx .
\]

Let \(P(x)=[(x+x_s)^3-x_s^3]/3\), so that \(P(0)=0\), and let \(u=\ln(\omega\tau)\). Integration by parts turns the integral into an average of \(P\) with the complex weight \(g=-dL/du\). The limits may be extended to infinity if \(\omega\tau_0\ll1\ll\omega\tau(t)\).

For \(0<s<1\), a second integration by parts and the integral form of \(L\) give

\[
\int e^{su}g\,du=s\int_0^1df\int_0^\infty\frac{y^{s-1}dy}{1+jyf}
=\frac{\pi s}{\sin\pi s}\frac{e^{-j\pi s/2}}{1-s}.
\]

The inner integral is \((jf)^{-s}\pi/\sin\pi s\): set \(w=jyf\) and rotate the contour to the real axis, crossing no pole. The result continues to \(s=0\), where it equals one. Its logarithm is

\[
\left(1-\frac{j\pi}{2}\right)s+\left(1+\frac{\pi^2}{3}\right)\frac{s^2}{2}+2\,\frac{s^3}{6}+\cdots
\]

The coefficients are the mean, the variance and the third cumulant of \(u\). Since \(x=(u-\ln\omega\tau_0)/(2\kappa)\) and \(\ln j=j\pi/2\), the mean depth is

\[
x_c=\frac{1-\ln(j\omega\tau_0)}{2\kappa}.
\]

The average of a cube is the cubed mean, plus three times mean times variance, plus the third cumulant. With \(m=x_c+x_s\),

\[
\delta(t)=\frac{q^2N}{(t+x_s)^2}\left[\frac{m^3-x_s^3}{3}
+\frac{(1+\pi^2/3)m}{(2\kappa)^2}+\frac{2}{3(2\kappa)^3}\right].
\]

To first order in \(N\), apart from the end corrections, the capacitance is thus a cubic polynomial in \(\ln(j\omega\tau_0)\), not a linear one.

At finite density the front approximation is \(C(\omega)\approx F(x_c)\). It drops the terms due to the front's width, and needs \(1/(2\kappa)\) to be small compared with \(|m|\) and \(1/K\). As \(dx_c/d\ln\omega=-1/(2\kappa)\),

\[
\frac{d\operatorname{Re}C}{d\log_{10}\omega}\approx
-\frac{\ln10}{2\kappa}q^2N\operatorname{Re}\left[\frac{F(x_c)}{C_r(x_c)}\right]^2 .
\]

Write \(x_c=x_r-j\pi/(4\kappa)\). Expanding \(F\) about \(x_r\) to first order gives \(-\operatorname{Im}C\approx\pi F'(x_r)/(4\kappa)\), while \(d\operatorname{Re}C/d\ln\omega\approx-F'(x_r)/(2\kappa)\). Therefore

\[
\frac G\omega\approx-\frac\pi2\frac{d\operatorname{Re}C}{d\ln\omega}.
\]

### When the dispersion looks logarithmic

At real depth \(X\), the slope changes according to

\[
\frac{d\ln F'}{dX}=2\left(\frac{F'}F-\frac{C_r'}{C_r}\right)
=2\left[\frac{C_r}{\epsilon}-\frac{q^2N}{C_r}\left(1-\frac F{C_r}\right)\right].
\]

The curve is nearly straight in \(\log\omega\) when this quantity times the depth swept is small. For weak traps it is \(2/(X+x_s)\), so the swept depth must be small compared with \((X+x_s)/2\). The law also ends at both edges: for \(\omega\tau_0\gg1\) the capacitance tends to \(\epsilon/(t+x_s)\), and for \(\omega\tau(t)\ll1\) to \(C_r(t)\).

## Worked example

The following rough values lie in the regime of an alumina film on n-type InGaAs in accumulation: \(t=5.0\) nm, \(\epsilon=8.5\epsilon_0=7.526\) µF nm/cm², \(C_s=2.50\) µF/cm², \(N=2.0\times10^{19}\) cm⁻³ eV⁻¹, \(\tau_0=10^{-10}\) s, \(m_{\rm ox}=0.25\) electron masses, \(\Phi=2.2\) eV and 300 K. They give \(\kappa=3.799\) nm⁻¹, \(x_s=7.526/2.50=3.01\) nm and \(q^2N=0.3204\) µF/(cm² nm). One decade moves the front by \(2.303/7.598=0.303\) nm.

Runge-Kutta integration with 1000 steps gives, in µF/cm² for the last three columns:

| \(f\) (Hz) | \(x_r\) (nm) | \(\operatorname{Re}C\) | \(\operatorname{Re}F(x_c)\) | \(G/\omega\) |
|---|---|---|---|---|
| 10³ | 2.011 | 1.0857 | 1.0838 | 0.0216 |
| 10⁴ | 1.708 | 1.0558 | 1.0541 | 0.0193 |
| 10⁵ | 1.405 | 1.0291 | 1.0275 | 0.0172 |
| 10⁶ | 1.102 | 1.0053 | 1.0038 | 0.0153 |

The extra digits serve to compare methods, not to predict a device. A finite-volume solution of Poisson's equation with 4000 cells, its capacitance taken from the total charge supplied by the semiconductor, differs from these complex values by at most \(3.5\times10^{-9}\) relative to \(|C|\). At 10 kHz, going from 150 to 300 steps reduces the error, measured against 2400 steps, by a factor 16.1, as fourth order requires. Raising the starting value by 10% at 1 kHz leaves 9.7% of that initial difference at the gate.

The front formula is low by 0.0019 µF/cm² at 1 kHz. The first-order width terms account for this: \(4.29\times5.02/7.598^2+2/(3\times7.598^3)=0.375\) nm³, and multiplication by \(0.3204/8.01^2\) gives 0.0019 µF/cm².

At the middle of the band, 31.6 kHz, \(x_r=1.556\) nm. Then \(c=\sqrt{7.526\times0.3204}=1.553\) µF/cm², \(K=0.2063\) nm⁻¹ and \(\tanh Kx_r=0.310\), so

\[
C_r=1.553\,\frac{2.50+1.553\times0.310}{1.553+2.50\times0.310}=1.99\ \mu{\rm F/cm^2}.
\]

The series formula gives \(F=1.04\) µF/cm². The squared voltage fraction, evaluated at the complex depth, has the real part 0.274. The predicted slope is \(-0.303\times0.3204\times0.274=-0.0266\) µF/cm² per decade; a central difference of the Riccati result gives \(-0.0267\), or \(-2.6\%\) of \(C\) per decade.

The total swing is 0.0804 µF/cm². A least-squares line through 31 logarithmically spaced frequencies misses the curve by at most 2.8% of this swing. Yet the slope magnitude falls from 0.0316 at 1 kHz to 0.0224 at 1 MHz, a ratio of 1.41. The mid-band values explain it: \(2[1.99/7.526-(0.3204/1.99)(1-0.523)]=0.375\) nm⁻¹, and over the swept 0.909 nm this gives \(e^{0.341}=1.41\). A good straight-line fit therefore does not imply a constant slope.

Inverting the slope for density requires the voltage fraction. Setting it to one gives \(5.5\times10^{18}\) cm⁻³ eV⁻¹, about 27% of the density put in. Depth matters too: if the same density is confined to the first 0.5 nm, the swing falls to 0.001% of its former value, since those traps follow the signal throughout the band.

## A second exchange law

Accumulation can be strongly degenerate. Consider elastic exchange in which a trap relaxes towards the semiconductor occupation at its own energy with an energy-independent rate \(1/\tau\):

\[
j\omega\,\delta f=\frac1\tau\left[f_0(1-f_0)\frac{q\phi}{kT}-\delta f\right].
\]

Energy integration now gives \(L=1/(1+j\omega\tau)\). The factor \(1/(1-s)\) disappears from the generating function, so the mean depth is \(-\ln(j\omega\tau_0)/(2\kappa)\). This equals \(x_c\) at frequency \(e\omega\). In the example, the elastic result at \(\omega\) agrees with the first law at \(e\omega\) to about 0.04% of \(|C|\) across the band. At fixed frequency and \(\tau_0\), the change of law lowers the mid-band capacitance by 1.1%. Capacitance data alone thus hardly distinguish the law from a rescaled \(\tau_0\).

## Failure modes and the real film

The scheme needs a changed source term if the density varies with depth or over the responding energies, and a changed starting value if \(C_s\) depends on frequency. The front formula also fails when the front is within a few \(1/(2\kappa)\) of either oxide boundary.

For an actual alumina film, \(N\) and \(\tau_0\) depend on processing and are uncertain; a tenfold change in \(\tau_0\) moves the front by 0.303 nm. The decay constant \(\kappa\) is uncertain too, and it matters more. An oxide mass of 0.20 or 0.35 instead of 0.25 changes the mid-band slope magnitude by +20% or −23%. Since the responding traps lie near \(E_F\), \(\Phi\) must be counted from \(E_F\); lowering it from 2.2 to 1.68 eV raises the slope magnitude by 25%, and ignoring this would make the inferred density too high by about 31%. At fixed \(\kappa\), the structural assumption most damaging to the slope, among those sized here, is that the gate exchanges no electrons. Giving the gate the same \(\tau_0\) and \(\kappa\), and solving Poisson's equation with the two trap responses added as if independent, raises the mid-band capacitance by 0.7% and the slope magnitude by 18%. A field of 2 MV/cm, about a quarter of a rough 8 MV/cm breakdown field, tilts the barrier. Replacing \(2\kappa x\) by the tunnelling integral through that barrier, without gate exchange, raises them by 0.6% and 11%. At fixed slope, omitting gate exchange makes the inferred density too high by about 22%, and omitting the tilt by about 13%. These exceed the slope errors because the slope grows less than proportionally with density.

The same field at the interface implies \(\epsilon\times\text{field}/q=9.4\times10^{12}\) electrons/cm². If all of them occupied one parabolic subband of mass 0.043, its Fermi energy would be 0.52 eV, or \(20kT\). This is an upper estimate, since higher subbands and nonparabolicity lower it, but the layer remains strongly degenerate. A constant capture rate is therefore doubtful and the elastic comparison is relevant. Taking 0.52 eV divided by Planck's constant as the attempt rate, with the tilted-barrier tunnelling factor, gives a leakage current near \(7\times10^{-7}\) A/cm². Differentiating only the tunnelling exponent with respect to voltage gives a leakage conductance of about 3% of the trap conductance at 1 kHz; the prefactor, which also grows with the field, raises this to about 4%. These estimates take the field as uniform and count direct tunnelling only. If the traps are neutral when \(E_F\) lies at the band edge and fill with the same \(N\) as it rises by 0.3 to 0.52 eV, they hold roughly \(3\) to \(12\times10^{12}\) electrons/cm², depending on the depth that equilibrates. The field at the gate then reaches 2.6 to 4.5 MV/cm, the tilt raises the slope magnitude by 12 to 13%, and the direct tunnelling factor grows two to five times. Elastic exchange with both electrodes through the flat barrier raises the slope magnitude by 15% over the elastic result without gate exchange, and adds a trap-assisted leakage conductance of about 3% of the trap conductance at 1 kHz. Image forces, lattice relaxation around filled traps and lateral non-uniformity are omitted; their effects are not sized here.
